**Counting beta hydrogens by distance in a molecular graph**

The program counts hydrogens whose shortest path to the metal M has three bonds, and asserts the values 3, 0, 6 and 0 for single ethyl, neopentyl, dimethylamide and tert-butoxide ligands. For 300 random molecules, 292 of them with rings, it asserts that breadth-first distances agree with an exhaustive listing of paths, and that the distance rule agrees with the local definition of a beta hydrogen. It also asserts that the counts of equal ligands add, giving 6 for diethylzinc and 24 for tetrakis(dimethylamido)titanium. The output shows where other rules fail: three-step walks give 4 instead of 2 in a metallacyclobutane, and an agostic contact drawn as a bond lowers the ethyl count to 2. With $k_{\mathrm B}T$ the thermal energy at 473 K, a barrier rise of 0.0283 eV offsets a doubled count, while a chosen difference of 0.1 eV changes the rate by a factor of 11.6. For a rigid ethyl with rough bond lengths, the distance from M to a beta hydrogen runs from 0.276 nm at torsion 0 to 0.397 nm at 180°, and the distance formula is asserted against coordinates built by rotation.

## Program and output

```python
# RESULT UNDER TEST
# A beta hydrogen is a hydrogen carried by a beta atom. A beta atom is bonded
# to an alpha atom (an atom bonded to the metal) and is neither the metal nor
# itself an alpha atom. If each hydrogen has one bond and there is one metal,
# the beta hydrogens are exactly those at shortest-path distance 3 from the
# metal. Ethyl, neopentyl, dimethylamide, tert-butoxide: 3, 0, 6, 0.
#
# SYMBOLS
# elements   : list of element letters, "M" is a metal; atom 0 is the metal
# neighbours : list of sets, neighbours[i] holds the atoms bonded to atom i
# distance   : number of bonds on the shortest path from the chosen metal
# Size estimates: kT thermal energy (eV); lengths in nm; torsion in degrees.

from collections import deque
import random
import numpy as np
from scipy.constants import k as boltzmann, e as charge
from scipy.optimize import brentq
from scipy.spatial.transform import Rotation

VALENCE = {"C": 4, "N": 3, "O": 2}


def build_molecule(skeleton, bonds):
    """Join the skeleton by single bonds and fill free valences with H."""
    elements = list(skeleton)
    neighbours = [set() for _ in elements]
    for i, j in bonds:
        neighbours[i].add(j)
        neighbours[j].add(i)
    for i in range(len(skeleton)):
        if elements[i] in VALENCE:
            free = VALENCE[elements[i]] - len(neighbours[i])
            assert free >= 0
            for _ in range(free):
                elements.append("H")
                neighbours.append({i})
                neighbours[i].add(len(elements) - 1)
    return elements, neighbours


def search_distances(neighbours, metal=0, removed=()):
    """Breadth-first search; also returns how many bond ends were looked at."""
    distance = {metal: 0}
    queue = deque([metal])
    looks = 0
    while queue:
        atom = queue.popleft()
        for other in neighbours[atom]:
            looks += 1
            if other not in distance and other not in removed:
                distance[other] = distance[atom] + 1
                queue.append(other)
    return distance, looks


def hydrogens_at(elements, neighbours, bonds_away, removed=()):
    distance, _ = search_distances(neighbours, 0, removed)
    return {i for i, d in distance.items()
            if elements[i] == "H" and d == bonds_away}


def beta_by_definition(elements, neighbours):
    """Local chemical definition, with no distances and no queue."""
    found = set()
    for h, element in enumerate(elements):
        if element != "H":
            continue
        (carrier,) = neighbours[h]
        is_alpha = 0 in neighbours[carrier]
        touches_alpha = any(0 in neighbours[x] for x in neighbours[carrier])
        if carrier != 0 and not is_alpha and touches_alpha:
            found.add(h)
    return found


def distances_by_all_paths(neighbours):
    """Shortest distances from an exhaustive list of simple paths."""
    best = {0: 0}

    def extend(atom, visited):
        for other in neighbours[atom]:
            if other not in visited:
                length = len(visited)
                best[other] = min(best.get(other, length), length)
                extend(other, visited | {other})

    extend(0, frozenset([0]))
    return best


def three_step_walks(elements, neighbours):
    """Number of three-step walks from the metal to any hydrogen."""
    size = len(elements)
    adjacency = np.zeros((size, size), dtype=int)
    for i in range(size):
        for j in neighbours[i]:
            adjacency[i, j] = 1
    row = np.linalg.matrix_power(adjacency, 3)[0]
    return int(sum(row[i] for i in range(size) if elements[i] == "H"))


def repeat_ligand(skeleton, bonds, copies):
    """Bind several copies of one ligand to the same metal."""
    step = len(skeleton) - 1
    all_bonds = []
    for c in range(copies):
        for i, j in bonds:
            all_bonds.append((i + c * step if i else 0,
                              j + c * step if j else 0))
    return build_molecule("M" + skeleton[1:] * copies, all_bonds)


# ---- the four ligands, and three controls --------------------------------
LIGANDS = {
    "ethyl": ("MCC", [(0, 1), (1, 2)]),
    "neopentyl": ("MCCCCC", [(0, 1), (1, 2), (2, 3), (2, 4), (2, 5)]),
    "dimethylamide": ("MNCC", [(0, 1), (1, 2), (1, 3)]),
    "tert-butoxide": ("MOCCCC", [(0, 1), (1, 2), (2, 3), (2, 4), (2, 5)]),
    "methyl": ("MC", [(0, 1)]),
    "isopropoxide": ("MOCCC", [(0, 1), (1, 2), (2, 3), (2, 4)]),
    "tert-butyl": ("MCCCC", [(0, 1), (1, 2), (1, 3), (1, 4)]),
}
CLAIMED = {"ethyl": 3, "neopentyl": 0, "dimethylamide": 6,
           "tert-butoxide": 0}
beta_count = {}
print("Hydrogens in one ligand: total; at 2, 3, 4 bonds from metal")
for name, (skeleton, bonds) in LIGANDS.items():
    elements, neighbours = build_molecule(skeleton, bonds)
    total = elements.count("H")
    assert total == 2 * skeleton.count("C") + skeleton.count("N") + 1
    layers = [len(hydrogens_at(elements, neighbours, d)) for d in (2, 3, 4)]
    assert sum(layers) == total
    beta = hydrogens_at(elements, neighbours, 3)
    assert beta == beta_by_definition(elements, neighbours)
    assert three_step_walks(elements, neighbours) == len(beta)
    beta_count[name] = len(beta)
    print(f"  {name}: {total}; {layers[0]}, {layers[1]}, {layers[2]}")
for name, claimed in CLAIMED.items():
    assert beta_count[name] == claimed

# ---- whole precursor molecules -------------------------------------------
PRECURSORS = [
    ("diethylzinc", "ethyl", 2),
    ("tetraneopentyltitanium", "neopentyl", 4),
    ("tetrakis(dimethylamido)titanium", "dimethylamide", 4),
    ("titanium tetra-tert-butoxide", "tert-butoxide", 4),
]
print("Whole precursor: atoms, bonds, bond looks, beta hydrogens")
for name, ligand, copies in PRECURSORS:
    elements, neighbours = repeat_ligand(*LIGANDS[ligand], copies)
    bond_total = sum(len(s) for s in neighbours) // 2
    distance, looks = search_distances(neighbours)
    assert len(distance) == len(elements)
    assert looks == 2 * bond_total
    beta = hydrogens_at(elements, neighbours, 3)
    assert beta == beta_by_definition(elements, neighbours)
    assert len(beta) == copies * beta_count[ligand]
    print(f"  {name}: {len(elements)}, {bond_total}, {looks}, {len(beta)}")

# ---- random molecules, many with rings -----------------------------------
rng = random.Random(7)
trials, with_rings, walks_wrong = 300, 0, 0
for _ in range(trials):
    heavy = 8
    degree = [0] * heavy
    bonds = set()
    for new in range(1, heavy):
        old = rng.choice([i for i in range(new) if degree[i] < 4])
        bonds.add((old, new))
        degree[old] += 1
        degree[new] += 1
    for _ in range(3):
        i, j = sorted(rng.sample(range(heavy), 2))
        if (i, j) not in bonds and degree[i] < 4 and degree[j] < 4:
            bonds.add((i, j))
            degree[i] += 1
            degree[j] += 1
    elements, neighbours = build_molecule("M" + "C" * (heavy - 1), bonds)
    distance, _ = search_distances(neighbours)
    assert distance == distances_by_all_paths(neighbours)
    beta = hydrogens_at(elements, neighbours, 3)
    assert beta == beta_by_definition(elements, neighbours)
    with_rings += len(bonds) > heavy - 1
    walks_wrong += three_step_walks(elements, neighbours) != len(beta)
assert with_rings > 50 and walks_wrong > 0
print(f"Random molecules tested: {trials}")
print(f"  containing rings: {with_rings}")
print(f"  where counting three-step walks fails: {walks_wrong}")

# ---- cases where a careless rule fails -----------------------------------
print("Rings: beta hydrogens by distance, three-step walks")
RINGS = [
    ("metallacyclobutane", "MCCC", [(0, 1), (1, 2), (2, 3), (0, 3)]),
    ("metallacyclopropane", "MCC", [(0, 1), (1, 2), (0, 2)]),
]
for name, skeleton, bonds in RINGS:
    elements, neighbours = build_molecule(skeleton, bonds)
    beta = hydrogens_at(elements, neighbours, 3)
    walks = three_step_walks(elements, neighbours)
    assert beta == beta_by_definition(elements, neighbours)
    assert walks != len(beta)
    print(f"  {name}: {len(beta)}, {walks}")

elements, neighbours = build_molecule(*LIGANDS["ethyl"])
contact = min(hydrogens_at(elements, neighbours, 3))
neighbours[0].add(contact)
neighbours[contact].add(0)
agostic = len(hydrogens_at(elements, neighbours, 3))
assert agostic != beta_count["ethyl"]
print(f"Ethyl count if an agostic contact is drawn as a bond: {agostic}")

elements, neighbours = build_molecule("MOMH", [(0, 1), (1, 2), (2, 3)])
naive = len(hydrogens_at(elements, neighbours, 3))
cured = len(hydrogens_at(elements, neighbours, 3, removed={2}))
assert naive > 0 and cured == 0
print("M-O-M-H, hydride on the second metal:")
print(f"  count with second metal kept: {naive}")
print(f"  count with second metal removed: {cured}")

# ---- neglected effect: the barrier ---------------------------------------
temperature = 473.0        # K, rough vapour-delivery temperature
barrier_difference = 0.1   # eV, chosen round value
kT = boltzmann * temperature / charge
few, many = beta_count["ethyl"], beta_count["dimethylamide"]
offset = kT * np.log(many / few)
offset_root = brentq(lambda x: many * np.exp(-x / kT) - few, 0.0, 1.0)
assert abs(offset - offset_root) < 1e-9
rate_factor = np.exp(barrier_difference / kT)
assert rate_factor > many / few
print(f"Temperature: {temperature:.0f} K")
print(f"kT: {kT:.4f} eV")
print(f"Rate factor from count, {many} against {few}: {many / few:.1f}")
print(f"Barrier rise that offsets it: {offset:.4f} eV")
print(f"Chosen barrier difference: {barrier_difference:.1f} eV")
print(f"Rate factor from that difference: {rate_factor:.1f}")

# ---- neglected effect: the torsion of a rigid metal ethyl ----------------
metal_carbon, carbon_carbon, carbon_hydrogen = 0.21, 0.153, 0.109  # nm, rough
cos_angle = -1.0 / 3.0     # tetrahedral angle
sin_angle = np.sqrt(1.0 - cos_angle**2)
print(f"Tetrahedral angle: {np.degrees(np.arccos(cos_angle)):.2f} degrees")
print(f"M-C, C-C, C-H lengths: {metal_carbon:.3f}, {carbon_carbon:.3f}, "
      f"{carbon_hydrogen:.3f} nm")


def metal_hydrogen_formula(torsion):
    a, b, c = metal_carbon, carbon_carbon, carbon_hydrogen
    square = ((b - (a + c) * cos_angle)**2 + (a**2 + c**2) * sin_angle**2
              - 2 * a * c * sin_angle**2 * np.cos(np.radians(torsion)))
    return np.sqrt(square)


def metal_hydrogen_coordinates(torsion):
    """Turn bond vectors in space instead of using the distance formula."""
    angle = np.degrees(np.arccos(cos_angle))
    axis = np.array([1.0, 0.0, 0.0])
    in_plane = Rotation.from_euler("z", angle, degrees=True)
    metal = metal_carbon * in_plane.apply(axis)
    bond = carbon_hydrogen * in_plane.inv().apply(-axis)
    bond = Rotation.from_euler("x", torsion, degrees=True).apply(bond)
    return np.linalg.norm(carbon_carbon * axis + bond - metal)


scan = np.arange(0, 181, 5)
by_formula = np.array([metal_hydrogen_formula(t) for t in scan])
by_turning = np.array([metal_hydrogen_coordinates(t) for t in scan])
assert np.allclose(by_formula, by_turning, atol=1e-12)
assert np.argmin(by_turning) == 0
assert np.argmax(by_turning) == len(scan) - 1
print("Metal to beta-hydrogen distance in rigid ethyl:")
for torsion in (0, 60, 120, 180):
    print(f"  torsion {torsion} degrees: "
          f"{metal_hydrogen_formula(torsion):.3f} nm")

print("no test failed")
```

Output:

```
Hydrogens in one ligand: total; at 2, 3, 4 bonds from metal
  ethyl: 5; 2, 3, 0
  neopentyl: 11; 2, 0, 9
  dimethylamide: 6; 0, 6, 0
  tert-butoxide: 9; 0, 0, 9
  methyl: 3; 3, 0, 0
  isopropoxide: 7; 0, 1, 6
  tert-butyl: 9; 0, 9, 0
Whole precursor: atoms, bonds, bond looks, beta hydrogens
  diethylzinc: 15, 14, 28, 6
  tetraneopentyltitanium: 65, 64, 128, 0
  tetrakis(dimethylamido)titanium: 37, 36, 72, 24
  titanium tetra-tert-butoxide: 57, 56, 112, 0
Random molecules tested: 300
  containing rings: 292
  where counting three-step walks fails: 181
Rings: beta hydrogens by distance, three-step walks
  metallacyclobutane: 2, 4
  metallacyclopropane: 0, 4
Ethyl count if an agostic contact is drawn as a bond: 2
M-O-M-H, hydride on the second metal:
  count with second metal kept: 1
  count with second metal removed: 0
Temperature: 473 K
kT: 0.0408 eV
Rate factor from count, 6 against 3: 2.0
Barrier rise that offsets it: 0.0283 eV
Chosen barrier difference: 0.1 eV
Rate factor from that difference: 11.6
Tetrahedral angle: 109.47 degrees
M-C, C-C, C-H lengths: 0.210, 0.153, 0.109 nm
Metal to beta-hydrogen distance in rigid ethyl:
  torsion 0 degrees: 0.276 nm
  torsion 60 degrees: 0.311 nm
  torsion 120 degrees: 0.371 nm
  torsion 180 degrees: 0.397 nm
no test failed
```
